The strontium window of SrTiO3 at fixed oxygen chemical potential, part 1

(Sections cited here and not found follow in the second part.)

## Part I. The window and its width

### What invariance already fixes

Strontium titanate can exist over a range of strontium chemical potentials. Suppose that the oxygen chemical potential is held fixed and that the range ends where SrO forms on one side and TiO2 on the other. The width of the range is a difference of two strontium chemical potentials, so it is an energy. The quantities available to build it are the energies E per formula unit of the three compounds and the chemical potential m_O of oxygen. The stability conditions are linear in all of these, as Lemma 1 will show, so the width must have the form

width = a E(SrO) + b E(TiO2) + c E(SrTiO3) + d m_O

with pure numbers a, b, c and d.

The zero of energy of each element is a free choice. Moving the zero for strontium by s adds s to the energy of every phase for each Sr atom in it, and adds s to the strontium chemical potential. Both ends of the range move by s and the width does not change. The same holds for titanium and oxygen, whose shifts move neither end relative to the other. The coefficients of the three shifts must therefore vanish:

Sr: a + c = 0

Ti: b + c = 0

O: a + 2b + 3c + d = 0

The first two give a = b = −c. The third then reads a + 2a − 3a + d = 0, so d = 0. Hence

width = a [E(SrO) + E(TiO2) − E(SrTiO3)].

The bracket is minus the energy of the reaction SrO + TiO2 → SrTiO3, and the oxygen chemical potential has dropped out. Invariance leaves the factor a open. The theorem below shows that a = 1 when oxygen is held fixed; Proposition 1 shows that a = 3/2 when titanium is held fixed instead.

### Setting and conventions

All energies are in electronvolts, per formula unit for compounds and per atom for chemical potentials. Let ε_i be the energy per atom of element i in its standard form: the metal for Sr and Ti, and half an O2 molecule for O. If m_i is the absolute chemical potential, the relative one is

μ_i = m_i − ε_i.

From here on, "chemical potential" means μ_i. A phase p with n_i atoms of element i per formula unit has the formation enthalpy

H(p) = E(p) − Σ_i n_i ε_i.

At ordinary pressures the energy and the enthalpy of a solid differ by a negligible pressure–volume term; Part II gives the size of its effect on the width. The assumptions are these.

(A1) SrTiO3 is in equilibrium with its surroundings, which act as reservoirs of Sr, Ti and O.

(A2) SrTiO3, SrO and TiO2 have fixed compositions.

(A3) SrO and TiO2 are the only competing phases that set limits.

(A4) The entropy of the solids is neglected. Remark 3 removes this assumption.

Assumption (A3) is a restriction on the real system. Part II derives when it holds and what happens when it does not.

### Lemma 1: conditions of stability

Define the supersaturation of phase p as

D(p) = Σ_i n_i μ_i − H(p).

**Lemma 1.** Equilibrium with SrTiO3 requires D(SrTiO3) = 0. A competing phase p stays absent if D(p) < 0, and can coexist if D(p) = 0.

*Proof.* Take n_i atoms of each element from the reservoirs and form one formula unit of p. The solid gains E(p), and the reservoirs give up Σ_i n_i m_i. The total change is

E(p) − Σ_i n_i m_i = [H(p) + Σ_i n_i ε_i] − Σ_i n_i (μ_i + ε_i) = H(p) − Σ_i n_i μ_i = −D(p).

If D(p) > 0, each formula unit lowers the energy and the phase grows without limit. If D(p) < 0, its formation costs energy. SrTiO3 is present and can both grow and dissolve. Neither process may lower the energy, so D(SrTiO3) = 0. ∎

The lemma concerns equilibrium. A phase with D > 0 may fail to appear for lack of nucleation, and SrTiO3 may then be found outside its window as a metastable solid.

For the three compounds the lemma gives

μ_Sr + μ_Ti + 3μ_O = H(SrTiO3)  (1)

μ_Sr + μ_O ≤ H(SrO)  (2)

μ_Ti + 2μ_O ≤ H(TiO2)  (3)

### Theorem

**Theorem.** Under (A1) to (A4) and at fixed μ_O, SrTiO3 is stable for

H(SrTiO3) − H(TiO2) − μ_O ≤ μ_Sr ≤ H(SrO) − μ_O.  (4)

The width of this window is

W = H(SrO) + H(TiO2) − H(SrTiO3) = −ΔH_r,  (5)

where ΔH_r is the enthalpy of SrO + TiO2 → SrTiO3. The window has a positive width if and only if ΔH_r < 0.

*Proof.* Subtracting μ_O from both sides of (2) gives the upper limit. For the lower limit, solve (1) for the titanium potential:

μ_Ti = H(SrTiO3) − μ_Sr − 3μ_O.

Insert this in (3):

H(SrTiO3) − μ_Sr − 3μ_O + 2μ_O ≤ H(TiO2).

The oxygen terms combine to −μ_O. Moving μ_Sr to the right and H(TiO2) to the left gives

H(SrTiO3) − H(TiO2) − μ_O ≤ μ_Sr.

The upper limit minus the lower limit is

[H(SrO) − μ_O] − [H(SrTiO3) − H(TiO2) − μ_O] = H(SrO) + H(TiO2) − H(SrTiO3).

The reaction enthalpy is product minus reactants,

ΔH_r = H(SrTiO3) − H(SrO) − H(TiO2),

which is the negative of the previous line. The elemental energies cancel in ΔH_r because the reaction conserves Sr, Ti and O. If ΔH_r > 0, the lower limit in (4) lies above the upper one and no value of μ_Sr satisfies both. If ΔH_r = 0, one value is left, at which all three compounds coexist. ∎

**Remark 1 (why oxygen cancels).** Both limits contain −μ_O, so a change of oxygen potential moves the whole window without stretching it. The cause is that the reaction of the two oxides takes up no oxygen and releases none: 1 + 2 = 3. A limiting pair whose reaction to SrTiO3 does exchange oxygen gives a width that depends on μ_O; Part II has two such cases.

**Remark 2 (titanium).** By (1), at fixed μ_O, every rise of μ_Sr is matched by an equal fall of μ_Ti. The titanium window therefore has the same width W and runs the opposite way:

H(SrTiO3) − H(SrO) − 2μ_O ≤ μ_Ti ≤ H(TiO2) − 2μ_O.

The upper end is the TiO2 edge and the lower end is the SrO edge.

**Remark 3 (temperature).** The proof uses no property of the energies E(p) except that each belongs to a fixed composition. At temperature T and constant pressure the quantity that equilibrium minimises is the Gibbs energy, so each solid's E(p) is replaced by its Gibbs energy G(p), with the constants ε_i kept. The width becomes

W(T) = −ΔG_r = −ΔH_r + TΔS_r,

where ΔS_r is the entropy of the reaction. A reaction that raises the entropy of the solids widens the window on heating.

**Remark 4 (errors in calculated energies).** Suppose that a calculation misplaces the energy of O2 and thereby shifts ε_O. By the opening argument the width is unaffected, although the edges at a given μ_O move. An error that is the same for every Ti atom in TiO2 and in SrTiO3 cancels as well. If the error per Ti atom differs between these two compounds, the difference remains in W in full.

### Lemma 2 and the role of the fixed potential

**Lemma 2.** Wherever SrTiO3 is in equilibrium,

D(SrO) + D(TiO2) = −W.  (6)

*Proof.* From the definition of D,

D(SrO) + D(TiO2) = (μ_Sr + μ_O) + (μ_Ti + 2μ_O) − H(SrO) − H(TiO2).

By (1) the potentials add up to H(SrTiO3). The right side is then ΔH_r = −W. ∎

This gives W a direct meaning. It is a total undersaturation, shared between the two oxides. At the SrO edge D(SrO) = 0 and TiO2 is undersaturated by the whole of W; at the TiO2 edge the roles are exchanged. Between the edges D(SrO) runs from −W to 0, whichever potential is held fixed. What depends on the fixed potential is how far μ_Sr must move to achieve this.

**Proposition 1.** At fixed μ_Ti instead of fixed μ_O, the strontium window has width 3W/2.

*Proof.* With μ_Ti fixed, (1) requires dμ_Sr + 3dμ_O = 0, so dμ_O = −dμ_Sr/3. Then

dD(SrO) = dμ_Sr + dμ_O = (2/3) dμ_Sr.

D(SrO) must change by W between the edges, so μ_Sr changes by 3W/2. ∎

At fixed μ_O the same calculation has dμ_O = 0 and dD(SrO) = dμ_Sr, which returns the width W. A quoted strontium window is thus incomplete without the statement of what was held fixed.

### The window as a kink in the energy

The inequalities can be replaced by a minimisation. Keep one Ti atom, let the number of Sr atoms be 1 + x with −1 < x, and let oxygen exchange freely with its reservoir. Write

h_S = H(SrO) − μ_O, h_T = H(TiO2) − 2μ_O, h_C = H(SrTiO3) − 3μ_O.

Since −3 + 1 + 2 = 0, the oxygen terms cancel in h_C − h_S − h_T = −W. Let Φ(x) be the lowest value of the summed h over all mixtures of the three compounds.

**Proposition 2.** If W > 0, Φ has a kink at x = 0. Its left and right slopes are the lower and upper limits in (4). If W ≤ 0, there is no kink.

*Proof.* Let the mixture hold c units of SrTiO3. Conservation of Sr and Ti then requires 1 + x − c units of SrO and 1 − c units of TiO2. The summed energy is

(1 + x − c) h_S + (1 − c) h_T + c h_C = (1 + x) h_S + h_T − cW.

No amount may be negative, so 0 ≤ c ≤ 1 and c ≤ 1 + x. For W > 0 the minimum has the largest allowed c. If x > 0, this is c = 1, and with h_S + h_T − W = h_C,

Φ = h_C + x h_S.

If x < 0, it is c = 1 + x, and with h_S − W = h_C − h_T,

Φ = (1 + x)(h_C − h_T) + h_T = h_C + x (h_C − h_T).

The right slope is h_S = H(SrO) − μ_O. The left slope is h_C − h_T = H(SrTiO3) − H(TiO2) − μ_O. For W < 0 the minimum has c = 0, and for W = 0 every allowed c gives the same energy. In both cases Φ = (1 + x) h_S + h_T, a straight line. ∎

The slopes are chemical potentials for the following reason. With a strontium reservoir attached, equilibrium minimises Φ(x) − μ_Sr x. The point x = 0 is a minimum if μ_Sr lies between the left and the right slope. The width of the window is the jump in slope.

This route was used for a numerical test. Forty sets of enthalpies were drawn at random, with H(SrO) and H(TiO2) between −12 and −2 eV, ΔH_r between −3 and 1.5 eV and μ_O between −5 and 0 eV. The mixture energy was minimised numerically and its slopes were taken by finite differences. In the 30 cases with ΔH_r < 0 the jump equalled −ΔH_r, and in the 10 cases with ΔH_r > 0 it was zero, within 10⁻⁶ eV.

### Two consequences

**Defects.** The formation energy of a neutral defect contains +μ_i for each atom removed from the crystal and −μ_i for each atom added. From the TiO2 edge to the SrO edge, at fixed μ_O, μ_Sr rises by W and μ_Ti falls by W. The formation energy of a strontium vacancy therefore rises by W, and that of a titanium vacancy falls by W. For a Sr atom on a Ti site the contribution is −μ_Sr + μ_Ti, which falls by 2W. The energy of an oxygen vacancy does not change. For charged defects the same changes hold if the Fermi level is also held fixed.

**Vapour.** For an ideal gas at constant temperature, dμ = (V/N) dp = k_BT dp/p, so μ changes by k_BT ln(p₂/p₁) between pressures p₁ and p₂. At fixed μ_O, the equilibrium pressures of atomic Sr vapour at the two edges therefore have the ratio

p(SrO edge)/p(TiO2 edge) = exp(W/k_BT).  (7)

## Part II. Other phases and a worked example

### Symbols and results carried over

μ_i is the chemical potential of element i relative to its standard element, and H(p) is the formation enthalpy of phase p per formula unit. Equilibrium with SrTiO3 means μ_Sr + μ_Ti + 3μ_O = H(SrTiO3). A competing phase stays absent if Σ_i n_i μ_i < H(p). With SrO and TiO2 as the limiting phases and μ_O fixed,

H(SrTiO3) − H(TiO2) − μ_O ≤ μ_Sr ≤ H(SrO) − μ_O,  (4)

and the width is W = H(SrO) + H(TiO2) − H(SrTiO3) = −ΔH_r. The lower limit is called the TiO2 edge and the upper one the SrO edge.

### Lemma 3: the limit set by any further phase

**Lemma 3.** A phase q with a atoms of Sr, b of Ti and c of O per formula unit imposes, at fixed μ_O,

(a − b) μ_Sr ≤ H(q) − b H(SrTiO3) + (3b − c) μ_O.  (8)

*Proof.* The condition for q to stay absent or just coexist is aμ_Sr + bμ_Ti + cμ_O ≤ H(q). Insert μ_Ti = H(SrTiO3) − μ_Sr − 3μ_O:

(a − b) μ_Sr + b H(SrTiO3) + (c − 3b) μ_O ≤ H(q).

Moving the second and third terms to the right gives (8). ∎

A phase richer in Sr than in Ti, a > b, sets an upper limit on μ_Sr. A phase richer in Ti, a < b, sets a lower limit, because division by a negative number reverses the inequality. For a = b the strontium potential drops out, and (8) decides whether SrTiO3 is stable at that μ_O at all. For a ≠ b the limit moves with μ_O at the rate (3b − c)/(a − b). This rate is −1 for both SrO and TiO2, and it can differ for other phases.

### Oxygen-rich limit: SrO2

For strontium peroxide a = 1, b = 0 and c = 2, so (8) reads

μ_Sr ≤ H(SrO2) − 2μ_O.

This lies below the SrO edge, and so takes its place, if H(SrO2) − 2μ_O < H(SrO) − μ_O, that is, if

μ_O > H(SrO2) − H(SrO).

The window is then narrower than W by the distance between the two limits,

[H(SrO) − μ_O] − [H(SrO2) − 2μ_O] = μ_O − [H(SrO2) − H(SrO)].

In physical terms, at high oxygen potential SrO takes up another oxygen atom, and SrTiO3 must then compete with the peroxide. The reaction of SrO2 with TiO2 to SrTiO3 releases oxygen, which is why the width now depends on μ_O.

With SrO and TiO2 as the limiting phases, the strontium window at fixed μ_O has the width −ΔH_r; Lemma 3 gives the limit set by any further phase, and SrO2 narrows the window at high oxygen potential. What remains is to treat Ti2O3, the elements and the layered phases, to find μ_O for O2 gas, and to work through an example with estimates of the neglected effects.
